# The smallest grid for exact Fourier interpolation of a third-neighbour chain: test program

```python
"""Fourier interpolation of the force constants of a monatomic chain.

Result under test: with springs K1, K2, K3 to third neighbours, a uniform
grid of N wavevectors containing q = 0 gives folded force constants
    Cfold_n = sum_m C_(n+mN),
and nearest-image interpolation is exact at every q if and only if N >= 6.
For springs reaching R neighbours the smallest exact grid has 2R points.

Symbols: theta = q*a (phase per cell), Phi(theta) = M*omega^2,
C_n = force constant at separation n cells, M = mass, a = spacing.
Hartree atomic units are used; some frequencies are also given in cm^-1.
"""
import numpy as np
from scipy.constants import physical_constants

SPRINGS = (0.050, 0.012, 0.006)
MASS = 50000.0
SPACING = 5.0
GRIDS = (2, 4, 6, 8)
TO_CM = physical_constants["hartree-inverse meter relationship"][0] / 100.0


def phi_from_forces(theta, springs):
    """Minus the force on atom 0 when atom l is displaced by exp(i*l*theta)."""
    theta = np.asarray(theta, dtype=float)
    force = np.zeros(theta.shape, dtype=complex)
    for n, k in enumerate(springs, start=1):
        force += k * (np.exp(1j * n * theta) - 1.0)
        force += k * (np.exp(-1j * n * theta) - 1.0)
    return -force


def folded_constants(size, springs):
    """Inverse discrete Fourier transform of the sampled Phi."""
    grid = 2 * np.pi * np.arange(size) / size
    samples = phi_from_forces(grid, springs)
    return np.array([np.mean(samples * np.exp(-1j * n * grid))
                     for n in range(size)])


def interpolate(folded, theta):
    """Nearest periodic images, with equal sharing when two are tied."""
    theta = np.asarray(theta, dtype=float)
    size = len(folded)
    total = np.zeros(theta.shape, dtype=complex)
    for r, value in enumerate(folded):
        images = (r, r - size)
        shortest = min(abs(s) for s in images)
        nearest = [s for s in images if abs(s) == shortest]
        for s in nearest:
            total += value * np.exp(1j * s * theta) / len(nearest)
    return total


def ring_energy(u, springs):
    """Harmonic energy of a periodic ring, summed spring by spring."""
    return sum(0.5 * k * np.sum((np.roll(u, -n) - u) ** 2)
               for n, k in enumerate(springs, start=1))


def ring_hessian_row(size, springs, i=0):
    """Mixed energy differences; exact because the energy is quadratic."""
    unit = np.eye(size)
    e_i = ring_energy(unit[i], springs)
    return np.array([ring_energy(unit[i] + unit[j], springs) - e_i
                     - ring_energy(unit[j], springs) for j in range(size)])


def omega(phi):
    return np.sqrt(np.maximum(np.real(phi), 0.0) / MASS)


def clean(value, digits=6):
    """Round and remove a negative zero."""
    return round(float(value), digits) + 0.0


K1, K2, K3 = SPRINGS
mesh = np.linspace(0.0, np.pi, 3601)
true_phi = phi_from_forces(mesh, SPRINGS)
folded = {n: folded_constants(n, SPRINGS) for n in range(2, 9)}
curves = {n: interpolate(folded[n], mesh) for n in range(2, 9)}

# The spring forces reproduce the cosine form of Phi.
cosine_form = sum(2 * k * (1 - np.cos(n * mesh))
                  for n, k in enumerate(SPRINGS, start=1))
assert np.allclose(true_phi, cosine_form, atol=1e-14)

# Folding of a long ring's constants, and the small supercell's own Hessian.
long_row = ring_hessian_row(24, SPRINGS)
for n in GRIDS:
    image_sum = np.array([long_row[r::n].sum() for r in range(n)])
    assert np.allclose(folded[n], image_sum, atol=1e-14)
    assert np.allclose(folded[n], ring_hessian_row(n, SPRINGS), atol=1e-14)

# Closed forms of the folded constants.
C0 = 2 * (K1 + K2 + K3)
closed = {2: [2 * (K1 + K3), -2 * (K1 + K3)],
          4: [C0, -(K1 + K3), -2 * K2, -(K1 + K3)],
          6: [C0, -K1, -K2, -2 * K3, -K2, -K1],
          8: [C0, -K1, -K2, -K3, 0, -K3, -K2, -K1]}
for n in GRIDS:
    assert np.allclose(folded[n], closed[n], atol=1e-14)

# Every interpolation passes through its own samples.
for n in GRIDS:
    grid = 2 * np.pi * np.arange(n) / n
    assert np.allclose(interpolate(folded[n], grid),
                       phi_from_forces(grid, SPRINGS), atol=1e-14)

# Errors between the samples.
error2 = -4 * np.sin(mesh) ** 2 * (K2 + 2 * K3 * np.cos(mesh))
error4 = -8 * K3 * np.sin(mesh) ** 2 * np.cos(mesh)
assert np.allclose(curves[2] - true_phi, error2, atol=1e-14)
assert np.allclose(curves[4] - true_phi, error4, atol=1e-14)
max_error = {n: np.max(np.abs(curves[n] - true_phi)) for n in curves}
assert abs(max_error[4] - 16 * K3 / (3 * np.sqrt(3))) < 1e-7  # mesh spacing
for n in curves:
    assert (max_error[n] < 1e-13) == (n >= 6)

# Spectrum of a 48-atom ring by diagonalization.
hessian = np.array([ring_hessian_row(48, SPRINGS, i) for i in range(48)])
ring_values = np.linalg.eigvalsh(hessian)
ring_theta = 2 * np.pi * np.arange(48) / 48
for n in GRIDS:
    values = np.sort(interpolate(folded[n], ring_theta).real)
    assert np.allclose(values, ring_values, atol=1e-12) == (n >= 6)

# Can the samples determine three springs by any method at all?
ranks = {}
for n in range(2, 9):
    grid = 2 * np.pi * np.arange(n) / n
    equations = np.column_stack([phi_from_forces(grid, unit).real
                                 for unit in np.eye(3)])
    ranks[n] = np.linalg.matrix_rank(equations, tol=1e-10)
    assert ranks[n] == min(3, n // 2)
grid4 = 2 * np.pi * np.arange(4) / 4
impostor = (K1 + K3, K2, 0.0)
assert np.allclose(phi_from_forces(grid4, SPRINGS),
                   phi_from_forces(grid4, impostor), atol=1e-14)
assert not np.allclose(true_phi, phi_from_forces(mesh, impostor), atol=1e-4)

# Smallest exact grid for other spring ranges, with unrelated spring values.
rng = np.random.default_rng(7)
smallest = {}
for reach in range(1, 6):
    springs = rng.uniform(0.01, 0.05, reach)
    target = phi_from_forces(mesh, springs)
    exact = [n for n in range(1, 15)
             if np.allclose(interpolate(folded_constants(n, springs), mesh),
                            target, rtol=0, atol=1e-12)]
    smallest[reach] = exact[0]
    assert exact == list(range(2 * reach, 15))

# Wrong choices of periodic image.
def place(values, separations, theta):
    return sum(v * np.exp(1j * s * np.asarray(theta))
               for v, s in zip(values, separations))


six = folded[6]
one_sided = place(six, (0, 1, 2, 3, -2, -1), mesh)
assert np.allclose(one_sided - true_phi, -2j * K3 * np.sin(3 * mesh),
                   atol=1e-14)
double_values = np.append(six, six[3])
double_places = (0, 1, 2, 3, -2, -1, -3)
double_gamma = place(double_values, double_places, 0.0).real
assert abs(double_gamma + 2 * K3) < 1e-14
probe = np.pi / 6
one_sided_probe = place(six, (0, 1, 2, 3, -2, -1), probe)
unwrapped_probe = place(folded[8], range(8), probe)
true_probe = phi_from_forces(probe, SPRINGS).real
assert abs(unwrapped_probe - true_probe) > 0.01

# Sound speed: numerical slope against the spring sums.
small = 1e-3
stiffness = {2: K1 + K3, 4: K1 + 4 * K2 + K3,
             6: K1 + 4 * K2 + 9 * K3, 8: K1 + 4 * K2 + 9 * K3}
speed = {}
for n in GRIDS:
    speed[n] = SPACING * np.sqrt(stiffness[n] / MASS)
    slope = SPACING * omega(interpolate(folded[n], small)) / small
    assert abs(slope / speed[n] - 1) < 1e-5  # curvature of order small^2
true_slope = SPACING * omega(phi_from_forces(small, SPRINGS)) / small
assert abs(true_slope / speed[6] - 1) < 1e-5

print("Springs K1, K2, K3 (Ha/bohr^2):", *SPRINGS)
print(f"Mass (electron masses): {MASS:.0f}; spacing (bohr): {SPACING:.1f}")
print(f"True C_0 (Ha/bohr^2): {long_row[0]:.6f}")
print("Folded constants for n = 0 ... N/2 (Ha/bohr^2):")
for n in GRIDS:
    print(f"  N={n}:", *[f"{clean(v.real):.6f}"
                       for v in folded[n][:n // 2 + 1]])
print(f"K3 recovered from N=6 as -Cfold_3/2 (Ha/bohr^2): {-six[3].real/2:.6f}")
print(f"Test phase theta = pi/6 (rad): {probe:.6f}")
print(f"True Phi there (Ha/bohr^2): {true_probe:.6f}")
print(f"True omega there: {omega(true_probe):.6e} Ha"
      f" = {omega(true_probe)*TO_CM:.2f} cm^-1")
print("Interpolated at theta = pi/6: Phi (Ha/bohr^2), omega (Ha), (cm^-1):")
for n in GRIDS:
    value = interpolate(folded[n], probe).real
    print(f"  N={n}: {value:.6f}  {omega(value):.6e}"
          f"  {omega(value)*TO_CM:.2f}")
print("Largest |error| over the zone: Phi (Ha/bohr^2), omega (cm^-1):")
for n in range(2, 9):
    gap = np.max(np.abs(omega(curves[n][1:]) - omega(true_phi[1:]))) * TO_CM
    print(f"  N={n}: {max_error[n]:.6f}  {gap:.2f}")
worst = mesh[np.argmax(np.abs(curves[4] - true_phi))]
print(f"First phase of largest Phi error, N=4 (rad): {worst:.3f}")
print("Independent spring combinations fixed by the samples (number):")
print("  " + ", ".join(f"N={n}: {ranks[n]}" for n in ranks))
print("Smallest exact grid for spring range R (number of points):")
print("  " + ", ".join(f"R={r}: {smallest[r]}" for r in smallest))
print("Sound speed (atomic units of velocity):")
for n in GRIDS:
    print(f"  N={n}: {speed[n]:.6f}, ratio to true {speed[n]/true_slope:.4f}")
print("Wrong image choices (Phi in Ha/bohr^2):")
print(f"  N=6, all of Cfold_3 at +3, theta=pi/6: real"
      f" {one_sided_probe.real:.6f}, imaginary {one_sided_probe.imag:.6f}")
print(f"  N=6, full Cfold_3 at both +3 and -3, theta=0: {double_gamma:.6f}")
print(f"  false imaginary frequency at theta=0, size (cm^-1):"
      f" {np.sqrt(-double_gamma/MASS)*TO_CM:.2f}")
print(f"  N=8, separations 0..7 kept, theta=pi/6: real"
      f" {unwrapped_probe.real:.6f}, imaginary {unwrapped_probe.imag:.6f}")
print("checks complete")
```

Printed output:

```
Springs K1, K2, K3 (Ha/bohr^2): 0.05 0.012 0.006
Mass (electron masses): 50000; spacing (bohr): 5.0
True C_0 (Ha/bohr^2): 0.136000
Folded constants for n = 0 ... N/2 (Ha/bohr^2):
  N=2: 0.112000 -0.112000
  N=4: 0.136000 -0.056000 -0.024000
  N=6: 0.136000 -0.050000 -0.012000 -0.012000
  N=8: 0.136000 -0.050000 -0.012000 -0.006000 0.000000
K3 recovered from N=6 as -Cfold_3/2 (Ha/bohr^2): 0.006000
Test phase theta = pi/6 (rad): 0.523599
True Phi there (Ha/bohr^2): 0.037397
True omega there: 8.648406e-04 Ha = 189.81 cm^-1
Interpolated at theta = pi/6: Phi (Ha/bohr^2), omega (Ha), (cm^-1):
  N=2: 0.015005  5.478167e-04  120.23
  N=4: 0.027005  7.349171e-04  161.30
  N=6: 0.037397  8.648406e-04  189.81
  N=8: 0.037397  8.648406e-04  189.81
Largest |error| over the zone: Phi (Ha/bohr^2), omega (cm^-1):
  N=2: 0.056889  93.58
  N=3: 0.049253  82.29
  N=4: 0.018475  32.67
  N=5: 0.024000  25.59
  N=6: 0.000000  0.00
  N=7: 0.000000  0.00
  N=8: 0.000000  0.00
First phase of largest Phi error, N=4 (rad): 0.956
Independent spring combinations fixed by the samples (number):
  N=2: 1, N=3: 1, N=4: 2, N=5: 2, N=6: 3, N=7: 3, N=8: 3
Smallest exact grid for spring range R (number of points):
  R=1: 2, R=2: 4, R=3: 6, R=4: 8, R=5: 10
Sound speed (atomic units of velocity):
  N=2: 0.005292, ratio to true 0.6070
  N=4: 0.007211, ratio to true 0.8272
  N=6: 0.008718, ratio to true 1.0000
  N=8: 0.008718, ratio to true 1.0000
Wrong image choices (Phi in Ha/bohr^2):
  N=6, all of Cfold_3 at +3, theta=pi/6: real 0.037397, imaginary -0.012000
  N=6, full Cfold_3 at both +3 and -3, theta=0: -0.012000
  false imaginary frequency at theta=0, size (cm^-1): 107.52
  N=8, separations 0..7 kept, theta=pi/6: real 0.147196, imaginary -0.019392
checks complete
```
